# Methfessel-Paxton smearing in a gapped system: several Fermi levels, jumping forces: test program

```python
"""
Result under test: first-order Methfessel-Paxton (MP) smearing can give several
Fermi levels mu for one electron number in a gapped system. The roots are
stationary points of the free energy F, not necessarily minima over the
occupations, and a root search that changes root makes the forces jump.

Symbols: x = (mu - level)/sigma; D(x) broadened delta function; theta(x)
occupation per spin; s(x) generalized entropy per spin; g = 2 spin factor.
Model: triangular trimer with two electrons; q = stretch of its two equal sides;
base hopping t0, side hoppings t0*exp(-q/lam), repulsion (4/3)*t0*exp(-2q/lam).
Roots in ascending order: a (valence side), b (midgap), c (conduction side).
Energies in hartree, lengths in bohr.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, eval_hermite

g, n_el = 2.0, 2.0
t0, lam, sigma = 0.05, 1.0, 0.02
root_pi = math.sqrt(math.pi)


def D(x):
    return np.exp(-x**2) * (1.5 - x**2) / root_pi


def theta(x):
    return 0.5 * erfc(-x) + x * np.exp(-x**2) / (2 * root_pi)


def s(x):
    return (1 - 2 * x**2) * np.exp(-x**2) / (4 * root_pi)


def theta_gauss(x):
    return 0.5 * erfc(-x)


def D_series(x, order):
    """MP broadening from its defining Hermite expansion."""
    return math.exp(-x * x) / root_pi * sum(
        (-1)**n / (math.factorial(n) * 4**n) * eval_hermite(2 * n, x)
        for n in range(order + 1))


# Broadening, occupation and entropy against the definition
for order in (1, 2, 3):
    area = quad(lambda x: D_series(x, order), -9, 9, limit=200)[0]
    second = quad(lambda x: x * x * D_series(x, order), -9, 9, limit=200)[0]
    assert abs(area - 1) < 1e-9 and abs(second) < 1e-9
    assert min(D_series(x, order) for x in np.linspace(-4, 4, 401)) < -1e-3
for x in (-2.1, -0.8, 0.3, 1.6):
    occ_def = quad(lambda t: D_series(t, 1), -9, x, limit=200)[0]
    ent_def = quad(lambda t: -t * D_series(t, 1), -9, x, limit=200)[0]
    assert abs(occ_def - theta(x)) < 1e-9
    assert abs(ent_def - s(x)) < 1e-9


def excess(mu, levels, width, occupation=theta):
    return g * sum(occupation((mu - e) / width) for e in levels) - n_el


def all_roots(levels, width, occupation=theta):
    grid = np.linspace(min(levels) - 6 * width, max(levels) + 6 * width, 4000)
    val = excess(grid, levels, width, occupation)
    hits = np.where(val[:-1] * val[1:] < 0)[0]
    return [brentq(excess, grid[i], grid[i + 1], xtol=1e-15,
                   args=(levels, width, occupation)) for i in hits]


# Two symmetric levels: the number of roots changes at gap = sqrt(6)*sigma
root_count = {gap: len(all_roots([-gap / 2, gap / 2], 1.0))
              for gap in (2.0, 2.4, 2.5, 4.0, 7.5)}
assert all(n == (3 if gap > math.sqrt(6) else 1)
           for gap, n in root_count.items())


def hamiltonian(q):
    side = t0 * math.exp(-q / lam)
    h = -np.array([[0, t0, side], [t0, 0, side], [side, side, 0]])
    dh = np.array([[0, 0, side], [0, 0, side], [side, side, 0]]) / lam
    return h, dh


def levels_of(q):
    return np.linalg.eigvalsh(hamiltonian(q)[0])


def repulsion(q):
    return 4 * t0 / 3 * math.exp(-2 * q / lam)


def free_energy(q, mu):
    e = levels_of(q)
    x = (mu - e) / sigma
    return g * np.sum(e * theta(x) - sigma * s(x)) + repulsion(q)


def force_from_occ(q, occ):
    h, dh = hamiltonian(q)
    vec = np.linalg.eigh(h)[1]
    slopes = np.einsum('ji,jk,ki->i', vec, dh, vec)
    return -g * np.dot(occ, slopes) + 2 / lam * repulsion(q)


def force(q, mu):
    return force_from_occ(q, theta((mu - levels_of(q)) / sigma))


def closed_force(q):
    return force_from_occ(q, np.array([1.0, 0.0, 0.0]))


def mu_root(q, k):
    found = all_roots(levels_of(q), sigma)
    assert len(found) == 3
    return found[k]


# Three roots at one geometry; force equals -dF/dq on every branch
q1 = -0.10
lev = levels_of(q1)
mus = [mu_root(q1, k) for k in range(3)]
F1 = [free_energy(q1, m) for m in mus]
f1 = [force(q1, m) for m in mus]
slope = [g / sigma * np.sum(D((m - lev) / sigma)) for m in mus]
assert slope[0] > 0 and slope[1] < 0 and slope[2] > 0
for k in range(3):
    h = 1e-4
    numeric = -(free_energy(q1 + h, mu_root(q1 + h, k))
                - free_energy(q1 - h, mu_root(q1 - h, k))) / (2 * h)
    assert abs(numeric - f1[k]) < 1e-7
assert F1[1] < F1[0] < F1[2]
assert abs(f1[0] - closed_force(q1)) < 1e-6
assert abs(f1[1] - closed_force(q1)) < 1e-6
assert abs(f1[2] - closed_force(q1)) > 1e-3

# Second variation of F at fixed electron number, in high precision because
# the tails of D are far below double precision at the outer roots
mp.mp.dps = 80


def D_mp(x):
    return mp.exp(-x**2) * (mp.mpf(3) / 2 - x**2) / mp.sqrt(mp.pi)


def theta_mp(x):
    return mp.erfc(-x) / 2 + x * mp.exp(-x**2) / (2 * mp.sqrt(mp.pi))


def s_mp(x):
    return (1 - 2 * x**2) * mp.exp(-x**2) / (4 * mp.sqrt(mp.pi))


def pair_curvature(mu, i, j):
    """d2F/dx_i2 when level j absorbs the charge; numerical and predicted."""
    sig = mp.mpf(sigma)
    ei, ej = mp.mpf(float(lev[i])), mp.mpf(float(lev[j]))
    xi, xj = (mp.mpf(float(mu)) - ei) / sig, (mp.mpf(float(mu)) - ej) / sig
    total = theta_mp(xi) + theta_mp(xj)

    def F_pair(step):
        yi, yj = xi + step, xj
        for _ in range(8):
            yj -= (theta_mp(yi) + theta_mp(yj) - total) / D_mp(yj)
        return g * (ei * theta_mp(yi) + ej * theta_mp(yj)
                    - sig * (s_mp(yi) + s_mp(yj)))
    step = mp.mpf(10)**(-5)
    numeric = (F_pair(step) + F_pair(-step) - 2 * F_pair(0)) / step**2
    return numeric, g * sig * D_mp(xi) * (1 + D_mp(xi) / D_mp(xj))


curvatures = []
for k, (i, j) in enumerate([(2, 1), (0, 1), (0, 1)]):
    numeric, predicted = pair_curvature(mus[k], i, j)
    assert abs(numeric / predicted - 1) < 1e-5
    assert numeric < 0
    curvatures.append(numeric)
assert np.all(D((mus[1] - lev) / sigma) < 0)

# Wide-gap results at q = 0: spurious free energy and force constants
x0 = brentq(theta, -1.1, -0.5, xtol=1e-14)
E_closed = g * levels_of(0.0)[0] + repulsion(0.0)
shift = [free_energy(0.0, mu_root(0.0, k)) - E_closed for k in range(3)]
assert abs(shift[0] + g * sigma * s(x0)) < 1e-8
assert abs(shift[1]) < 1e-6
assert abs(shift[2] + 2 * g * sigma * s(x0)) < 1e-8
k_closed = 64 * t0 / (27 * lam**2)
k_c = k_closed - D(x0) * 16 * t0**2 / (9 * sigma * lam**2)
h = 1e-3
k_num = [-(force(h, mu_root(h, k)) - force(-h, mu_root(-h, k))) / (2 * h)
         for k in range(3)]
assert abs(k_num[0] - k_closed) < 1e-5
assert abs(k_num[1] - k_closed) < 1e-5
assert abs(k_num[2] - k_c) < 1e-5


def bisect(q, low, high):
    e = levels_of(q)
    assert excess(low, e, sigma) < 0 < excess(high, e, sigma)
    for _ in range(60):
        mid = 0.5 * (low + high)
        if excess(mid, e, sigma) < 0:
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


def sweep(q_list, half_width=0.16):
    """Bisection in a bracket centred on the preceding Fermi level."""
    mu = mu_root(q_list[0], 0)
    rows = [(q_list[0], mu, 'a', force(q_list[0], mu))]
    for q in q_list[1:]:
        mu = bisect(q, mu - half_width, mu + half_width)
        dist = [abs(mu - mu_root(q, k)) for k in range(3)]
        assert min(dist) < 1e-9
        rows.append((q, mu, 'abc'[int(np.argmin(dist))], force(q, mu)))
    return rows


q_path = [-0.12, -0.10, -0.08, -0.06, -0.04, -0.02, 0.0]
forward = sweep(q_path)
backward = sweep(q_path[::-1])
labels_forward = ''.join(r[2] for r in forward)
labels_backward = ''.join(r[2] for r in backward)
assert labels_forward == 'acacaca'
assert labels_backward == 'aaaaaaa'
labels_padded = ''
for q in q_path:
    e = levels_of(q)
    mu = bisect(q, e[0] - 10 * sigma, e[-1] + 10 * sigma)
    labels_padded += 'abc'[int(np.argmin(
        [abs(mu - mu_root(q, k)) for k in range(3)]))]
assert labels_padded == 'ccccccc'

# Gaussian smearing has one root; it starts a Newton search for the MP root
gauss_roots = all_roots(lev, sigma, theta_gauss)
assert len(gauss_roots) == 1
mu_newton = gauss_roots[0]
for _ in range(30):
    mu_newton -= excess(mu_newton, lev, sigma) / (
        g / sigma * np.sum(D((mu_newton - lev) / sigma)))
assert abs(mu_newton - mus[1]) < 1e-9

to_eV_A = (const.value('Hartree energy in eV')
           / (const.value('Bohr radius') * 1e10))
x_turn = math.sqrt(1.5)
e0 = levels_of(0.0)
print(f"t0 = {t0} hartree, lam = {lam} bohr, sigma = {sigma} hartree")
print(f"gap at q=0: {e0[1]-e0[0]:.4f} hartree = {(e0[1]-e0[0])/sigma:.2f} sigma")
print(f"theta is largest at x = {x_turn:.4f}: theta = {theta(x_turn):.4f}")
print(f"theta is smallest at x = {-x_turn:.4f}: theta = {theta(-x_turn):.4f}")
print(f"two-level threshold gap/sigma = {math.sqrt(6):.4f}")
for gap, n in root_count.items():
    print(f"two levels, gap/sigma = {gap}: number of roots = {n}")
print(f"levels at q={q1} bohr (hartree):", ' '.join(f"{e:.5f}" for e in lev))
for k in range(3):
    occ = theta((mus[k] - lev) / sigma)
    print(f"root {'abc'[k]}: mu = {mus[k]:.6f} hartree,"
          f" dN/dmu = {slope[k]:.3e} per hartree")
    print("  occupations per spin:", ' '.join(f"{o:.8f}" for o in occ))
    print(f"  F = {F1[k]:.7f} hartree, force = {f1[k]:.6f} hartree/bohr")
    print("  a negative curvature d2F/dx2 =",
          mp.nstr(curvatures[k], 4), "hartree")
print(f"closed-shell force at q={q1}: {closed_force(q1):.6f} hartree/bohr")
print(f"force difference c - a: {f1[2]-f1[0]:.6f} hartree/bohr"
      f" = {(f1[2]-f1[0])*to_eV_A:.4f} eV/angstrom")
print(f"zero of theta: x0 = {x0:.5f}; D(x0) = {D(x0):.5f}; s(x0) = {s(x0):.5f}")
print("F minus closed-shell energy at q=0, roots a b c (hartree):",
      ' '.join(f"{v:.3e}" for v in shift))
print(f"force constant, closed shell: {k_closed:.5f} hartree/bohr^2")
print(f"force constant, root c, formula: {k_c:.5f} hartree/bohr^2")
print("force constants, numerical, roots a b c (hartree/bohr^2):",
      ' '.join(f"{v:.5f}" for v in k_num))
print("stretching sweep: q (bohr), mu (hartree), root, force,"
      " closed-shell force (hartree/bohr)")
for q, mu, label, f in forward:
    print(f"  {q:6.2f} {mu:10.6f} {label} {f:10.6f} {closed_force(q):10.6f}")
print("roots in stretching sweep:", labels_forward)
print("roots in reverse sweep:", labels_backward)
print("roots with bracket padded by 10 sigma:", labels_padded)
print(f"Gaussian root at q={q1}: {gauss_roots[0]:.6f} hartree")
print(f"MP root reached from it by Newton: {mu_newton:.6f} hartree")
print("all good")
```

Output:

```
t0 = 0.05 hartree, lam = 1.0 bohr, sigma = 0.02 hartree
gap at q=0: 0.1500 hartree = 7.50 sigma
theta is largest at x = 1.2247: theta = 1.0355
theta is smallest at x = -1.2247: theta = -0.0355
two-level threshold gap/sigma = 2.4495
two levels, gap/sigma = 2.0: number of roots = 1
two levels, gap/sigma = 2.4: number of roots = 1
two levels, gap/sigma = 2.5: number of roots = 3
two levels, gap/sigma = 4.0: number of roots = 3
two levels, gap/sigma = 7.5: number of roots = 3
levels at q=-0.1 bohr (hartree): -0.10705 0.05000 0.05705
root a: mu = -0.090211 hartree, dN/dmu = 2.197e+01 per hartree
  occupations per spin: 1.00000000 -0.00000000 -0.00000000
  F = -0.1315113 hartree, force = 0.013991 hartree/bohr
  a negative curvature d2F/dx2 = -3.417e-24 hartree
root b: mu = -0.028603 hartree, dN/dmu = -3.275e-04 per hartree
  occupations per spin: 1.00000022 -0.00000020 -0.00000001
  F = -0.1326708 hartree, force = 0.013991 hartree/bohr
  a negative curvature d2F/dx2 = -1.343e-7 hartree
root c: mu = 0.035485 hartree, dN/dmu = 3.838e+01 per hartree
  occupations per spin: 1.00000000 0.03145493 -0.03145493
  F = -0.1305986 hartree, force = 0.009308 hartree/bohr
  a negative curvature d2F/dx2 = -9.741e-23 hartree
closed-shell force at q=-0.1: 0.013991 hartree/bohr
force difference c - a: -0.004682 hartree/bohr = -0.2408 eV/angstrom
zero of theta: x0 = -0.84188; D(x0) = 0.21974; s(x0) = -0.02899
F minus closed-shell energy at q=0, roots a b c (hartree): 1.160e-03 1.163e-08 2.319e-03
force constant, closed shell: 0.11852 hartree/bohr^2
force constant, root c, formula: 0.06969 hartree/bohr^2
force constants, numerical, roots a b c (hartree/bohr^2): 0.11852 0.11852 0.06969
stretching sweep: q (bohr), mu (hartree), root, force, closed-shell force (hartree/bohr)
   -0.12  -0.091716 a   0.017353   0.017353
   -0.10   0.035485 c   0.009308   0.013991
   -0.08  -0.088739 a   0.010829   0.010829
   -0.06   0.034820 c   0.004836   0.007857
   -0.04  -0.085889 a   0.005067   0.005067
   -0.02   0.033793 c   0.001448   0.002451
    0.00  -0.083162 a   0.000000  -0.000000
roots in stretching sweep: acacaca
roots in reverse sweep: aaaaaaa
roots with bracket padded by 10 sigma: ccccccc
Gaussian root at q=-0.1: -0.028586 hartree
MP root reached from it by Newton: -0.028603 hartree
all good
```
